# Why monoclinic gallium oxide lacks one frame for refraction and absorption

Light falls at normal incidence on the (010) face of a thick film of β-Ga2O3, with a photon energy just above the absorption edge. The reflected light passes through an analyser crossed with the polarizer, and the two are turned together in search of darkness. If the crystal had a pair of perpendicular axes serving both refraction and absorption, setting the polarizer along one of them would extinguish the reflection. Does a monoclinic crystal have such a pair?

The question concerns the dielectric tensor $\varepsilon=\varepsilon'+i\varepsilon''$. I take fields varying as $e^{-i\omega t}$, so that absorption makes $\varepsilon''$ positive. The crystal is nonmagnetic, no magnetic field is applied, and the response is linear and local. Reciprocity then makes $\varepsilon$ symmetric, $\varepsilon_{ij}=\varepsilon_{ji}$, but not Hermitian. Its real and imaginary parts are two real symmetric matrices. Each has perpendicular principal axes; whether they are the same axes is a separate matter.

## What symmetry fixes

β-Ga2O3 belongs to the class 2/m: a twofold axis along $b$, inversion, and their product. Put $z$ along $b$, $x$ along $a$, and $y$ along $c^*$, which is perpendicular to both. The twofold rotation is $R=\mathrm{diag}(-1,-1,1)$, and invariance requires $\varepsilon_{ij}=R_{ii}R_{jj}\varepsilon_{ij}$. For $xz$ and $yz$ the sign product is $-1$, so these elements vanish. For $xy$ it is $+1$, so $\varepsilon_{xy}$ survives. Inversion multiplies every element by $(-1)^2$ and adds nothing.

Four complex elements remain. An orthorhombic crystal has a second twofold axis, $\mathrm{diag}(1,-1,-1)$, or a mirror, $\mathrm{diag}(-1,1,1)$, either of which reverses $\varepsilon_{xy}$ and so removes it, leaving three.

A surviving $\varepsilon_{xy}$ is not yet an obstacle, because a rotation can remove the off-diagonal element of any one real symmetric matrix. Define the complex numbers

$$d=\tfrac12(\varepsilon_{xx}-\varepsilon_{yy}),\qquad o=\varepsilon_{xy}.$$

Along new axes $(\cos\theta,\sin\theta)$ and $(-\sin\theta,\cos\theta)$ the off-diagonal element is

$$o(\theta)=(\varepsilon_{yy}-\varepsilon_{xx})\sin\theta\cos\theta+\varepsilon_{xy}(\cos^2\theta-\sin^2\theta)=o\cos2\theta-d\sin2\theta .$$

A common frame needs both parts of this to vanish at one real angle. With primes for real parts and double primes for imaginary parts,

$$o'\cos2\theta-d'\sin2\theta=0,\qquad o''\cos2\theta-d''\sin2\theta=0 .$$

These are two homogeneous linear equations for $(\cos2\theta,\sin2\theta)$, which cannot both be zero. They have a solution if and only if their determinant vanishes:

$$\chi\equiv d'o''-d''o'=\mathrm{Im}(d^*o)=0 .$$

Any nonzero real solution can be scaled to unit length, so the condition is sufficient as well as necessary. One angle has to satisfy two equations, and monoclinic symmetry does not make them agree. Since $\chi=0$ is one real condition on the four real numbers in $d$ and $o$, it can be met at isolated energies, but a generic tensor violates it.

## Where the two frames come from

Let the film have an isotropic background $\varepsilon_b$ and transitions with real in-plane dipole directions $n_j=(\cos\alpha_j,\sin\alpha_j)$:

$$\varepsilon=\varepsilon_b\mathbf 1+\sum_jL_j\,n_jn_j^T,\qquad L_j=\frac{f_j}{E_j^2-E^2-i\gamma_jE}.$$

Here $E$ is the photon energy, $f_j$ a strength, $E_j$ a line energy and $\gamma_j$ a width. A transition polarized along $b$ would contribute to $\varepsilon_{zz}$ alone. Since $n_x^2-n_y^2=\cos2\alpha$ and $n_xn_y=\frac12\sin2\alpha$,

$$d=\tfrac12\sum_jL_j\cos2\alpha_j,\qquad o=\tfrac12\sum_jL_j\sin2\alpha_j .$$

Inserting these in $\chi$ gives

$$\chi=\tfrac14\sum_{j,k}\mathrm{Im}(L_j^*L_k)\cos2\alpha_j\sin2\alpha_k .$$

Terms with $j=k$ vanish because $|L_j|^2$ is real. Exchanging $j$ and $k$ reverses the sign of $\mathrm{Im}(L_j^*L_k)$, so each pair combines into

$$\chi=\tfrac14\sum_{j<k}\mathrm{Im}(L_j^*L_k)\,\sin2(\alpha_k-\alpha_j).$$

A pair contributes when its dipoles are neither parallel nor perpendicular and its responses are not in phase or in antiphase. Near a resonance the phase changes rapidly, so the real and imaginary parts weigh the dipole directions differently. Each part then finds its own compromise between them.

For two lines write $L_j=f_j/D_j$. Then

$$\mathrm{Im}(L_1^*L_2)=f_1f_2\frac{\mathrm{Im}(D_1D_2^*)}{|D_1|^2|D_2|^2},$$

$$\mathrm{Im}(D_1D_2^*)=E\left[\gamma_2(E_1^2-E^2)-\gamma_1(E_2^2-E^2)\right].$$

For equal widths the bracket is $\gamma(E_1^2-E_2^2)$, independent of $E$. For two distinct lines of equal width with oblique dipoles, $\varepsilon'$ and $\varepsilon''$ therefore share no frame at any finite positive energy. With unequal widths the bracket vanishes at

$$E^2=\frac{\gamma_2E_1^2-\gamma_1E_2^2}{\gamma_2-\gamma_1},$$

provided the right side is positive. Lines at 5.0 and 5.5 eV with widths 0.3 and 0.6 eV give $E^2=(15-9.075)/0.3=19.75\ \mathrm{eV}^2$, so a common frame exists at 4.44 eV. It is an accident of the widths, not a result of symmetry.

Oblique dipoles need not be put in by hand. Consider a quantum particle in the planar well

$$V=\tfrac12(x^2+y^2)+0.6\,y^2+0.5\,u^4,\qquad u=x\cos\beta+y\sin\beta,$$

with $\hbar$ and the mass set to one. The well is unchanged by inversion for every $\beta$. At $\beta=0$ it also has mirror lines; at $\beta=30^\circ$ it has none. I computed the ground-state polarizability from the eigenstates, with width 0.3 and energies from 0.5 to 4, and took the largest value of $|\chi|/(|d|^2+|o|^2)$, which cannot exceed $\frac12$. It is zero to rounding with the mirror lines and 0.013 without them, a value reached at the upper end of the range, energy 4.

## Why causality does not align them

The real and imaginary parts are linked by causality, which might seem to force a shared frame. Let $g(E)$ be the off-diagonal element in some fixed real frame. It is analytic in the upper half of the complex energy plane and decays at high energy. Integrating $g(E')/(E'-E_0)$ along the real axis, passing above $E_0$ and closing in the upper half-plane, gives zero. The small detour contributes $-i\pi g(E_0)$, hence

$$g(E_0)=\frac1{i\pi}\,\mathrm P\!\!\int_{-\infty}^{\infty}\frac{g(E')}{E'-E_0}\,dE' .$$

Take the real part and use the fact that $\mathrm{Im}\,g$ is odd in energy. The two halves of the integral combine through $1/(E'-E_0)+1/(E'+E_0)=2E'/(E'^2-E_0^2)$:

$$\mathrm{Re}\,g(E_0)=\frac2\pi\,\mathrm P\!\!\int_0^\infty\frac{E'\,\mathrm{Im}\,g(E')}{E'^2-E_0^2}\,dE' .$$

Now choose the frame that diagonalizes $\varepsilon''$ at $E_0$. Then $\mathrm{Im}\,g(E_0)=0$, the integrand is regular at $E_0$, and the real element left over comes from absorption at other energies, where the absorption axes point elsewhere. If one fixed frame diagonalized $\varepsilon''$ at every energy, the integral would vanish and that frame would diagonalize $\varepsilon'$ too. Causality aligns the frames when the absorption axes do not turn with energy.

## Two lines near the absorption edge

Take $f_1=4$ and $f_2=3\ \mathrm{eV}^2$, $E_1=5.0$ and $E_2=5.5$ eV, both widths 0.4 eV, and $\varepsilon_b=3.2$. The first dipole lies along $c$, 104° from $a$, and the second along $a$. Symmetry allows these directions but does not demand them. At $E=5.2$ eV the denominators give

$$L_1=\frac{4}{-2.04-2.08i}=-0.961+0.980i,\qquad L_2=\frac{3}{3.21-2.08i}=0.658+0.427i .$$

The sums above then yield $d=0.7535-0.2195i$ and $o=0.2257-0.2301i$, so

$$\chi=(0.7535)(-0.2301)-(-0.2195)(0.2257)=-0.124 .$$

The major axis of each part follows from $\tan2\theta=o/d$, applied to that part with the quadrant fixed by the signs. It lies 8.3° from $a$ for $\varepsilon'$ and 113.2° for $\varepsilon''$. Frames repeat every 90°, so the mismatch is $104.8^\circ-90^\circ=14.8^\circ$.

In the absorption frame, $(\cos2\theta,\sin2\theta)=(d'',o'')/h$ with $h=\sqrt{d''^2+o''^2}=0.318$. The real element left there is $(o'd''-d'o'')/h=-\chi/h=0.39$. The causality integral over absorption at other energies gives the same 0.39.

The frames also turn with energy. At 5.0 eV the real part of $L_1$ vanishes, so the anisotropy of $\varepsilon'$ comes from the second line alone and its major axis lies along $a$. At 5.5 eV the real part of $L_2$ vanishes while that of $L_1$ is negative. The major axis is then perpendicular to $c$, at $104^\circ-90^\circ=14^\circ$.

Well below the edge $\varepsilon''$ is small. In the lossless limit it vanishes, so $\chi=0$ and a real frame exists at each energy, but it need not stay put: with both widths set to zero, the major axis of $\varepsilon'$ moves from 119.5° at 2 eV to 114.5° at 4 eV (114.8° with the widths of 0.4 eV).

## What the light does

For propagation along $b$ the field lies in the $a$–$c$ plane. A wave $\mathbf e\,e^{ink_0z}$, with $k_0$ the vacuum wavenumber, obeys $\varepsilon\mathbf e=n^2\mathbf e$. Try $\mathbf e=(\cos\varphi,\sin\varphi)$ with a complex angle $\varphi=a_0+ib$ (this $b$ is a number, not the crystal axis). Removing the off-diagonal element requires

$$\cos2\varphi=\frac ds,\qquad \sin2\varphi=\frac os,\qquad s^2=d^2+o^2 .$$

Therefore $e^{\pm2i\varphi}=(d\pm io)/s$, and dividing the two gives $e^{4i\varphi}=(d+io)/(d-io)$. Its modulus is $e^{-4b}$, so

$$b=\frac14\ln\left|\frac{d-io}{d+io}\right| .$$

Because $|d-io|^2-|d+io|^2=4\chi$, the angle is real precisely when $\chi=0$. In the example $|d-io|=0.687$ and $|d+io|=0.984$, giving $b=-0.090$.

In axes turned by $a_0$ the two modes are $(\cosh b,\,i\sinh b)$ and $(-i\sinh b,\,\cosh b)$. Both are ellipses with axis ratio $\tanh|b|=0.089$, and their long axes are perpendicular. The sense of rotation is given by the sign of $\mathrm{Im}(e_x^*e_y)=\sinh b\cosh b$, which is the same for both.

The construction fails when $s=0$ with $d\ne0$. Then $o=\pm id$, and the two modes merge into one circular polarization. Here $\chi=\pm|d|^2\neq0$, so no common real frame exists in that case either.

At the surface of a thick film, each mode reflects into its own polarization. Continuity of the electric and magnetic fields gives $1+r=t$ and $1-r=nt$, hence $r=(1-n)/(1+n)$. The reflection matrix has the same complex angle $\varphi$ as $\varepsilon$, with half-difference $(r_1-r_2)/2$ in place of $s$. With the polarizer at $\theta$, the crossed amplitude is

$$\frac{r_1-r_2}2\left(\sin2\varphi\cos2\theta-\cos2\varphi\sin2\theta\right)=\frac{r_1-r_2}2\sin2(\varphi-\theta).$$

Since $|\sin(p+iq)|^2=\sin^2p+\sinh^2q$ for real $p$ and $q$, the smallest magnitude occurs at $\theta=a_0$:

$$|r_\times|_{\min}=\left|\frac{r_1-r_2}2\right||\sinh2b| .$$

The mode indices are $1.958+0.108i$ and $1.542+0.319i$, which give $|r_1-r_2|/2=0.0615$. With $|\sinh2b|=0.180$ the floor is 0.011 in amplitude and $1.2\times10^{-4}$ in reflectance. The modes themselves reflect 0.106 and 0.060, so the floor is about 0.15% of their mean. To see it, the leakage of the polarizers must lie below that fraction, and the two must stay accurately crossed as they turn. With exact crossing there are two equal minima, 90° apart. An error of 0.5° in the crossing, of either sign, already lowers one of them to $8.5\times10^{-5}$ and raises the other to $1.7\times10^{-4}$. With the analyser about 3° from the crossed position, there is a polarizer setting at which the reflected light is linearly polarized and can be extinguished completely. If the two dipoles were perpendicular, $\chi$ and the floor would vanish.

## The model beside a real film

The crystal class, the angle of about 104° and an edge near 5 eV are those of β-Ga2O3. The strengths, widths and dipole directions are round assumptions, not a fit. At 2 eV the mean in-plane dielectric constant is about $3.2+\frac12(0.19+0.11)=3.35$, an index of 1.83, slightly below the rough real value of 1.9.

Real absorption above the edge is a continuum. Spreading each line evenly over the 1 eV above its own energy, at fixed total strength, raises the mismatch at 5.2 eV to 29° and the ellipticity to 0.11. A red shift of 0.1 eV together with 0.1 eV of extra width gives 43° and 0.13. The reflectance floor need not follow the ellipticity, because it also depends on the difference between the two mode reflections: it falls to $2.4\times10^{-5}$ in the first trial and rises to $1.5\times10^{-4}$ in the second. The assumed dipole directions matter too. Turning the second dipole from $a$ to 10° lowers the reflectance floor from $1.2\times10^{-4}$ to $1.0\times10^{-5}$, and at 14°, where the dipoles are perpendicular, the floor vanishes. The example shows the mechanism; it does not predict the size of the floor in β-Ga2O3. A background anisotropy of 0.1, turned through all directions, keeps the ellipticity between 0.08 and 0.10.

Some other omissions are smaller. The free-carrier (Drude) response at $10^{18}\ \mathrm{cm^{-3}}$ changes $\varepsilon$ by about $2\times10^{-4}$ and the infrared lattice response by about $10^{-3}$, against a smallest attainable $|\varepsilon_{xy}|$ of 0.15. Carriers can also shift the absorption edge, which is not included here and can matter far more: moving both lines by 0.01 eV changes $\varepsilon$ by about 0.05. The scale of spatial dispersion, estimated as $(nk_0\ell)^2$ with $\ell=1.2$ nm, about the longest cell edge, is $4\times10^{-3}$. For a 1000 nm film on a substrate of index 1.8, back reflection changes the amplitude floor by less than 0.2%.

Twinning can matter more. Suppose a fraction $w$ of the film is mirrored across a line in the $a$–$c$ plane, in domains that form layers stacked along $b$, each much thinner than the wavelength. The in-plane field is then continuous across the layers, and the in-plane $\varepsilon$ averages by volume. With $x$ along that line, mirroring reverses $o$ and leaves $d$ unchanged. The average multiplies $o$, and hence $\chi$, by $1-2w$. Ten per cent of twins reduces $|\chi|$ from 0.124 to 0.099. Equal fractions restore a common frame for the averaged film, although neither kind of domain has one. The common (100) twin walls of β-Ga2O3 contain $b$ and so stand upright in this film, where the plain volume average is not exact. For upright layers much thinner than the wavelength, with continuous tangential field and normal displacement at these walls, ten per cent of twins again gives 0.099.

## Computed values

```
free tensor elements, monoclinic: 4
free tensor elements, orthorhombic: 3
well, mirror line kept: max |chi|/(|d|^2+|o|^2) = 7.9e-14
well, mirror line lost: max |chi|/(|d|^2+|o|^2) = 0.0126
line 1: 4.0 eV^2, 5.0 eV, width 0.4 eV, 104 deg
  response L1 at 5.2 eV: -0.9614 +0.9802i
line 2: 3.0 eV^2, 5.5 eV, width 0.4 eV, 0 deg
  response L2 at 5.2 eV: 0.6582 +0.4265i
isotropic background: 3.2
photon energy: 5.2 eV; wavelength: 238.4 nm
eps_xx: 3.8019 +0.4839i
eps_yy: 2.2949 +0.9228i
eps_xy: 0.2257 -0.2301i
d: 0.7535 -0.2195i
chi: -0.1238
major axis of real part: 8.34 deg from a
major axis of imaginary part: 113.18 deg from a
frame mismatch (modulo 90 deg): 14.84 deg
real element left in imaginary frame: 0.3895
same from absorption at other energies: 0.3895
smallest |eps_xy| over real frames: 0.1483
imaginary rotation angle b: -0.0897 rad
mode ellipticity tanh|b|: 0.0894
mode 1: eps 3.8209 +0.4220i; n 1.9577 +0.1078i
  reflectance of mode 1: 0.1060
mode 2: eps 2.2759 +0.9847i; n 1.5420 +0.3193i
  reflectance of mode 2: 0.0603
crossed amplitude floor, thick film: 0.01109
crossed reflectance floor, thick film: 1.230e-04
E (eV), real axis, imag axis, mismatch (deg), ellipticity
  2.0  119.48  114.69  4.79  0.0036
  4.0  114.77  109.54  5.23  0.0187
  5.0  0.00  105.39  15.39  0.0662
  5.2  8.34  113.18  14.84  0.0894
  5.5  14.00  176.76  17.24  0.1327
  6.0  65.11  171.66  16.54  0.1280
widths 0.3, 0.6 eV: common frame at 4.4441 eV
effects left out, at the same photon energy:
  1 eV continuum: mismatch 28.75 deg, ellipticity 0.1120
  0.1 eV red shift, +0.1 eV width: mismatch 42.60 deg, ellipticity 0.1290
  background anisotropy 0.1: ellipticity 0.0781 to 0.1015
  carriers 1e18 cm^-3, mass 0.28: |change in eps| 1.8e-04
  lattice (strength 7, 0.06 eV): |change in eps| 9.3e-04
  spatial dispersion (n k0 * 1.2 nm)^2: 3.8e-03
  1000 nm film, substrate index 1.8: amplitude floor 0.01110
```
